\section*{Transverse Conductivity of a Degenerate Two-Dimensional Gas at Finite Wavevector, part 2}

A degenerate two-dimensional electron gas (isotropic band, two spin states, one valley) carries current in a transverse field that may vary over a mean free path. The total field is $\mathbf E=\hat{\mathbf y}\,E\,e^{i(qx-\omega t)}$, $q>0$; units are SI. Electrons have charge $-e$ and mass $m$ (in $\sin m\theta$ and as a subscript, $m$ is instead the harmonic number). The sheet density is $n=k_F^2/2\pi$, with Fermi wavevector $k_F$, energy $E_F$ and velocity $v_F=\hbar k_F/m$. The relaxation time is $\tau$, the mean free path $l=v_F\tau$, and $a=ql$. The angle $\theta$ is that between the velocity and $\hat{\mathbf x}$, and $\langle\cdot\rangle$ is the mean over $\theta$.

The deviation from the equilibrium distribution $f_0(\varepsilon)$ is $(-\partial f_0/\partial\varepsilon)\,\phi(\theta)\,e^{i(qx-\omega t)}$. For a single relaxation time,
\begin{equation}
(s+ia\cos\theta)\,\phi-\langle\phi\rangle=-eE\tau v_F\sin\theta,
\qquad s=1-i\omega\tau,\quad a=ql .
\label{eq:lin}
\end{equation}
Here $\langle\phi\rangle=0$. The current is $j_y=-eDv_F\langle\sin\theta\,\phi\rangle$, where $Dv_F^2=2n/m$ and
\begin{equation}
D\,d\varepsilon=2\,\frac{2\pi p\,dp}{(2\pi\hbar)^2}=\frac{m}{\pi\hbar^2}\,d\varepsilon .
\label{eq:dos}
\end{equation}
At low frequency this gives the transverse conductivity
\begin{equation}
\sigma_T(q)=\sigma_0F(ql),\qquad F(a)=\frac{2}{1+\sqrt{1+a^2}},\qquad \sigma_0=\frac{ne^2\tau}{m}.
\label{eq:result}
\end{equation}
The reduction factor was found from an angular integral as
\begin{equation}
F=\frac{2(\sqrt{1+a^2}-1)}{a^2}
=\frac{2\left[(1+a^2)-1\right]}{a^2(\sqrt{1+a^2}+1)}
=\frac{2}{1+\sqrt{1+a^2}},
\label{eq:F}
\end{equation}
and for $a\gg1$
\begin{equation}
\sigma_T\to\frac{2ne^2}{mv_Fq}=\frac{e^2k_F}{\pi\hbar q}=\frac{2e^2}{h}\,\frac{k_F}{q}.
\label{eq:ballistic}
\end{equation}
At finite frequency the factor is
\begin{equation}
F_\omega=\frac{2}{s+\sqrt{s^2+a^2}},
\label{eq:Fw}
\end{equation}
so the low-frequency form has the upper limit $\omega\tau\ll\sqrt{1+a^2}$. The field is accompanied by a magnetic field along $z$,
\begin{equation}
B=\frac{q}{\omega}E ,
\label{eq:faraday}
\end{equation}
which has no effect on the semiclassical gas in linear order.

\subsection{When the harmonics decay at different rates}

Let elastic scattering turn an electron through an angle $\alpha$ at a rate $w(\alpha)\,d\alpha$, with $w$ even. The collision term acting on $\sin m\theta$ is
\begin{equation}
-\int_{-\pi}^{\pi}w(\alpha)\left[\sin m\theta-\sin m(\theta-\alpha)\right]d\alpha=-\Gamma_m\sin m\theta,
\end{equation}
\begin{equation}
\Gamma_m=\int_{-\pi}^{\pi}w(\alpha)(1-\cos m\alpha)\,d\alpha .
\label{eq:Gamma}
\end{equation}
The part of $\sin m(\theta-\alpha)$ that is odd in $\alpha$ has dropped out. The mobility measures $\Gamma_1$, so set $\tau=1/\Gamma_1$ and $\gamma_m=\Gamma_m\tau$, with $\gamma_1=1$. A constant relaxation time means $\gamma_m=1$ for all $m\ge1$. This holds if $w$ is constant, for then the cosine in (\ref{eq:Gamma}) integrates to zero.

Write $\phi=-eE\tau v_F\sum_{m\ge1}g_m\sin m\theta$. The drift term couples neighbouring harmonics, since $2\cos\theta\sin m\theta=\sin(m+1)\theta+\sin(m-1)\theta$. At low frequency the Boltzmann equation becomes
\begin{equation}
\gamma_mg_m+\frac{ia}{2}(g_{m-1}+g_{m+1})=\delta_{m1},\qquad g_0=0 .
\label{eq:chain}
\end{equation}
The reduction factor is $2\langle\sin\theta\sum_mg_m\sin m\theta\rangle=g_1$. For $m\ge2$ define $R_m$ by $g_m=-(ia/2)R_m\,g_{m-1}$. Then $g_{m+1}=-(ia/2)R_{m+1}g_m$, and since $(ia/2)(-ia/2)=a^2/4$,
\begin{equation}
R_m=\frac{1}{\gamma_m+\frac{a^2}{4}R_{m+1}},\qquad
F=g_1=\frac{1}{1+\frac{a^2}{4}R_2}.
\label{eq:cf}
\end{equation}

For equal rates each level of this continued fraction has the same form as the one above it, so $R_m=F$ and
\begin{equation}
\frac{a^2}{4}F^2+F-1=0,\qquad F=\frac{2(\sqrt{1+a^2}-1)}{a^2}.
\label{eq:quad}
\end{equation}
The positive root is the right one. A chain cut off at a high harmonic starts from $R=0$ and repeats the map $R\to1/(1+a^2R/4)$. Its slope at the positive root is $-a^2F^2/4=-(1-F)$, of magnitude below one. A map of this fractional linear kind is drawn to its attracting fixed point from every start except the other fixed point, which here is negative. Equation (\ref{eq:quad}) is thus a second derivation of (\ref{eq:F}).

The fraction also shows what a single $\tau$ leaves out. For small $a$,
\begin{equation}
F\approx1-\frac{a^2}{4\gamma_2},
\label{eq:gamma2}
\end{equation}
where $a^2/4\gamma_2=(qv_F)^2/(4\Gamma_1\Gamma_2)$. At given mobility, and so given $\Gamma_1$, the first correction to the local law thus measures the decay of the second harmonic. Smooth disorder scatters through small angles, for which $1-\cos m\alpha\approx m^2\alpha^2/2$ and $\gamma_m\approx m^2$ at low $m$. The second harmonic then decays about four times as fast as the first, and at fixed mobility the non-local reduction is weaker.

\subsection{The lower limit on the frequency}

The semiclassical gas does not respond to a static magnetic field, but the quantum gas does. Its magnetisation produces a current that must stay small if the dissipative current is to dominate. The size of that current can be estimated from a gas without disorder.

Let $A_y=A\,e^{iqx}$, together with its complex conjugate, vary slowly in time. The velocity operator is $(p_y+eA_y)/m$, and its second term gives a current $-(ne^2/m)A$. The perturbation $(e/m)A_yp_y$ also mixes each state $\mathbf k$ with $\mathbf k\pm\mathbf q$. To first order the sum of the velocities $p_y/m$ per unit area has, at wavevector $q$, the amplitude
\begin{equation}
eA\;2\int\frac{d^2k}{(2\pi)^2}\left(\frac{\hbar k_y}{m}\right)^2f_k
\left[\frac{1}{\varepsilon_k-\varepsilon_{k+q}}+\frac{1}{\varepsilon_k-\varepsilon_{k-q}}\right].
\end{equation}
If $\mathbf k$ is shifted by $\mathbf q$ in the second term, the two combine to $(f_k-f_{k+q})/(\varepsilon_k-\varepsilon_{k+q})$, whose numerator vanishes where the denominator does. The sum therefore has no pole, and each term may be taken as a principal value, marked $P$. The reversal $k_x\to-k_x$ in the original form shows that the two terms are equal. Here $\varepsilon_{k+q}-\varepsilon_k=\hbar^2q(k_x+q/2)/m$, and the $k_y$ integral of $k_y^2$ over the filled circle is $\frac23(k_F^2-k_x^2)^{3/2}$. Multiplying by $-e$ gives the second part of the current:
\begin{equation}
j_2=\frac{e^2A}{\pi^2mq}\,P\!\!\int\frac{\frac23(k_F^2-k_x^2)^{3/2}}{k_x+q/2}\,dk_x
=\frac{ne^2}{m}A\,\frac{2K(c)}{3\pi c},
\label{eq:j2}
\end{equation}
\begin{equation}
K(c)=P\!\!\int_{-1}^{1}\frac{(1-u^2)^{3/2}}{u+c}\,du,\qquad c=\frac{q}{2k_F}<1 ,
\end{equation}
where $k_x=k_Fu$ and $k_F^3/q=k_F^2/2c=\pi n/c$ were used.

The integral yields to one identity used twice,
\begin{equation}
\frac{1-u^2}{u+c}=\frac{1-c^2}{u+c}-(u-c).
\label{eq:ident}
\end{equation}
Multiplied by $\sqrt{1-u^2}$ and integrated, it gives $K=(1-c^2)L+\pi c/2$, where $L$ is the principal value of $\int\sqrt{1-u^2}\,du/(u+c)$. Multiplied instead by $1/\sqrt{1-u^2}$, it gives $L=(1-c^2)M+\pi c$, where, with $u=\cos\vartheta$ and then $t=\tan(\vartheta/2)$,
\begin{equation}
M=P\!\!\int_0^\pi\frac{d\vartheta}{\cos\vartheta+c}
=P\!\!\int_0^\infty\frac{2\,dt}{(1+c)-(1-c)t^2}.
\end{equation}
Scaling $t$ by $\sqrt{(1+c)/(1-c)}$ makes $M$ proportional to the principal value of $\int_0^\infty dw/(1-w^2)$. The substitution $w\to1/w$ turns the part above $w=1$ into minus the part below, so $M=0$. Therefore $L=\pi c$, $K=\pi c(\tfrac32-c^2)$, and the sum of both currents is
\begin{equation}
j_L=-\frac{ne^2}{m}A\left[1-\left(1-\frac{2c^2}{3}\right)\right]
=-\frac{ne^2}{m}\,\frac{q^2}{6k_F^2}\,A .
\label{eq:landau}
\end{equation}
This is the Landau diamagnetic current. With $E=-\partial_tA=i\omega A$ it becomes
\begin{equation}
j_L=i\sigma_0\,\frac{q^2}{6k_F^2\,\omega\tau}\,E .
\label{eq:jL}
\end{equation}
It is a quarter period out of phase with the field and dissipates nothing, but it grows as $1/\omega$. Comparing it with $\sigma_0FE$ and recalling the upper limit, one finds the window in which the total response is close to (\ref{eq:result}):
\begin{equation}
\frac{1}{6F}\left(\frac{q}{k_F}\right)^2\ll\omega\tau\ll\sqrt{1+a^2}.
\label{eq:window}
\end{equation}
Below it the current is mainly magnetisation current. The lower edge is an estimate, since (\ref{eq:landau}) was derived without disorder.

The drive must also be weak. In a time $\tau$ the magnetic field turns an electron through about $eB\tau/m=\mu B$, where $\mu=e\tau/m$ is the mobility. For $a>1$ much of the current comes from directions within about $1/a$ of the $y$ axis. The bending should be smaller than this angle, which suggests the condition $\mu B\,ql\ll1$.

\subsection{A worked case: an InGaAs quantum well}

In an InGaAs well at low temperature, the random placing of In and Ga atoms can limit the mobility. This disorder has a range of atomic size, far below $1/k_F$, so $w(\alpha)$ is nearly constant if its screening by the gas is ignored; the effect of screening is estimated below. The total rate is proportional to the density of final states, which (\ref{eq:dos}) shows to be independent of energy. Here a constant $\tau$ has a physical basis.

Take the rough values $n=5\times10^{11}\,\mathrm{cm^{-2}}$, $\mu=10^5\,\mathrm{cm^2/Vs}$, $m=0.043\,m_0$ and $T=4.2$ K. A meander line above the well, with its wires along $y$, can supply a transverse field. Voltages between its wires also make a field along $x$, which drives a separate longitudinal response not treated here. Let the period be $2\,\mu$m and the frequency 1 GHz. Then
\begin{align}
k_F&=\sqrt{2\pi n}=0.177\ \mathrm{nm^{-1}}, & v_F&=\hbar k_F/m=4.77\times10^5\ \mathrm{m/s},\\
\tau&=m\mu/e=2.445\ \mathrm{ps}, & l&=v_F\tau=1.167\ \mu\mathrm m .
\end{align}
The Fermi energy is 27.8 meV and $k_BT/E_F=0.013$, so the gas is degenerate. With $q=2\pi/(2\,\mu\mathrm m)=3.142\,\mu\mathrm m^{-1}$,
\begin{equation}
ql=3.665,\qquad F=\frac{2}{1+\sqrt{1+3.665^2}}=\frac{2}{4.799}=0.417 .
\end{equation}
The local conductivity is $\sigma_0=ne\mu=8.01$ mS, and the transverse conductivity is
\begin{equation}
\sigma_T=0.4167\times8.011\ \mathrm{mS}=3.34\ \mathrm{mS}.
\end{equation}
The limit (\ref{eq:ballistic}) would give 4.37 mS, so this well is not yet in the regime where $\tau$ drops out. Directions with $|\cos\theta|<1/ql$ carry 65\% of the current, against one half in the limit.

\subsection{What the model leaves out}

The assumption most exposed in a real well is that of a single relaxation time, because ionised donors beside the well scatter mainly forwards. For donors at a distance $d=20$ nm, model the scattering rate at momentum transfer $\hbar Q$, $Q=2k_F|\sin(\alpha/2)|$, by $e^{-2Qd}/(Q+q_s)^2$. Here $q_s=me^2/(2\pi\epsilon_0\epsilon_r\hbar^2)$ is the screening wavevector and $\epsilon_r=13.9$. This gives $\gamma_2=3.84$, close to the small-angle value of four. The continued fraction (\ref{eq:cf}), with the mobility held fixed, then yields $F=0.437$ if donors supply 20\% of the momentum relaxation and $F=0.558$ if they supply all of it. Relative to $0.417$ these are increases of 5\% and 34\%. Doubling both the number of harmonics and the angular mesh moves the last value by about $10^{-12}$. At this wavevector the formula is thus good to some 5\% when alloy disorder dominates in this way, and should not be used for a well limited by remote donors. The error depends on $ql$: with the same 20\% share of donors it reaches about 7\% near $ql=2$.

The other effects are small for these numbers.

\begin{itemize}
\item The alloy potential was taken as unscreened. Screened in the same way as the donors, it gives a rate proportional to $Q^2/(Q+q_s)^2$, which with $q_s=0.66\,k_F$ suppresses forward scattering. Then $\gamma_2=0.86$ and, at fixed mobility, $F$ falls from $0.417$ to $0.409$, by about 2\%.
\item Electron--electron collisions conserve total momentum but damp the higher harmonics. A rate of order $(k_BT)^2/\hbar E_F$ is $0.017/\tau$ here. Given to all harmonics above the first, it raises $F$ from $0.4167$ to $0.4179$. In a degenerate two-dimensional gas the odd harmonics in fact decay much more slowly than the even ones; given to the even ones alone, the same rate raises $F$ to $0.4194$, still a change below 1\%.
\item Thermal smearing at constant $\tau$ changes $F$ by about $-8\times10^{-5}$ of its value.
\item With the dispersion $\varepsilon(1+\varepsilon/E_g)=\hbar^2k^2/2m$ and a gap $E_g=0.75$ eV, the mass $\hbar k_F/v_F$ exceeds the band-edge mass by a fraction of about $2E_F/E_g=0.07$. This alters $v_F$ and $\tau$, but at given $n$ and $\mu$ it leaves $l=\hbar k_F\mu/e$, and hence $F$, unchanged.
\item Quantum interference has the relative scale $1/k_Fl=0.005$, apart from numerical and logarithmic factors.
\end{itemize}

At 1 GHz, $\omega\tau=0.0154$, and (\ref{eq:Fw}) gives $F_\omega=0.4167+0.0017\,i$. The Landau current is 0.8\% of the dissipative one. Since this ratio varies as $1/\omega$, it reaches one near 8 MHz. The upper edge of (\ref{eq:window}), $\omega\tau=\sqrt{1+a^2}=3.80$, lies near 250 GHz. The frequency chosen is well inside the window. Electron spin adds a paramagnetic response of $3(gm/2m_0)^2=0.022$ times the Landau one, for a $g$-factor of magnitude 4.

For a magnetic amplitude of 0.1 mT, (\ref{eq:faraday}) gives an electric amplitude $\omega B/q=0.002$ V/cm. The bending measure is $\mu B\,ql=10\,\mathrm{m^2/Vs}\times10^{-4}\,\mathrm T\times3.665=0.0037$, so the linear theory applies. The gas barely alters the applied field. A sheet current $j$ at wavevector $q$ produces a vector potential $\mu_0j/2q$ in its own plane, and the field induced by it is $\mu_0\omega\sigma_T/2q=4\times10^{-6}$ of the total.

At room temperature $k_BT$ is close to the Fermi energy of this well and phonons add to the scattering. Neither the degenerate average nor the mobility used here then applies, and $F$ must be found anew from the Boltzmann equation with the energy dependence of the scattering included. Most of the values above are collected, with their units, in the numerical output that follows.

\section*{Table of computed values}
\begin{verbatim}
F from angular integral at ql=0.1: 0.99751
F from angular integral at ql=1: 0.82843
F from angular integral at ql=3: 0.48051
F from angular integral at ql=10: 0.18100
F at ql=3: real-space grid 0.48056, formula 0.48051
longitudinal factor at ql=3, not conserving: 0.1519
input sheet density: 5e+11 cm^-2
input mobility: 1e+05 cm^2/Vs
input mass: 0.043 m0
input temperature: 4.2 K
input field period: 2 um
input frequency: 1 GHz
input dielectric constant: 13.9
input donor distance: 20 nm
input band gap: 0.75 eV
input g-factor magnitude: 4
input magnetic amplitude: 0.1 mT
Fermi wavevector: 0.1772 nm^-1
Fermi velocity: 4.772e+05 m/s
Fermi energy: 27.84 meV
relaxation time: 2.445 ps
mean free path: 1.167 um
field wavevector q: 3.142 um^-1
ql: 3.665
reduction factor F: 0.4167
local sheet conductivity: 8.011 mS
transverse sheet conductivity: 3.338 mS
tau-free limit (2e^2/h)(kF/q): 4.371 mS
current share from |cos|<1/ql: 0.648
donors: transport/quantum lifetime: 85.01
donors: rate of harmonic 2 / harmonic 1: 3.841
F, donors give 20% of momentum relaxation: 0.4368
F, donors give all of it: 0.5582
shift of that F, doubled harmonics and mesh: 1.2e-12
electron-electron rate estimate times tau: 0.017
F with that rate on harmonics above 1: 0.4179
kT/EF: 0.013
relative thermal change of F: -8.2e-05
Kane mass rise estimate 2EF/gap: 0.074
omega*tau: 0.0154
F at this frequency: 0.41674 +0.00169 i
q/kF: 0.0177
Landau current / dissipative current: 0.0082
spin / Landau susceptibility magnitude: 0.022
electric amplitude for the magnetic one: 0.002 V/cm
magnetic bending measure mobility*B*ql: 0.0037
self-induced / total field: 4.2e-06
quantum interference scale 1/(kF l): 0.0048
\end{verbatim}
